**Lifetime and linewidth of a silicon phonon from its mean free path**

A phonon with energy mean free path Λ and group speed v has energy lifetime τ = Λ/v and, when weak loss is the only broadening, a Lorentzian power spectrum of full width 1/(2πτ) in ordinary frequency. For Λ = 1000 nm and v = 6400 m/s the output gives τ = 156.25 ps and a width of 1.0186 GHz, or 4.213 µeV. The program asserts that a summed chain of small collision chances returns the mean path, and that the power spectrum of a damped 1.5 THz cosine has the predicted width. It also diagonalizes one mode coupled to 1601 others and asserts that the population decay rate matches the golden rule and that the spectral width matches the decay rate, each within 3 percent; the printed ratios are 1.0081 and 1.0029. Further assertions cover the extreme sound speeds, the group speed on a sine-shaped branch, the addition of inverse paths, the thermal relaxation factor and the strain-broadened width. With rough material values, the printed widths run from 0.74 GHz for the slowest sound to 2.12 GHz for a Gaussian spread of strain, each phonon being taken to see one constant strain along its whole path. For a 100 nm film, surface loss is modelled as a constant chance per length with a mean path equal to the thickness. The combined loss rate divided by 2π is then 11.2 GHz, which is not the linewidth of a wave cut off at a definite wall.

## Numerical check

```python
"""
Result under test: a phonon with energy mean free path L and group speed v
has energy lifetime tau = L/v and, if loss is the only broadening and is weak,
a Lorentzian power spectrum of full width at half maximum
    1/tau (angular frequency) = v/(2 pi L) (ordinary frequency).
Example: silicon, L = 1000 nm, v = 6400 m/s, phonon frequency about 1.5 THz.
Material inputs other than L and v are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import voigt_profile

path = 1000e-9            # m
speed = 6400.0            # m/s
frequency = 1.5e12        # Hz, rough
lifetime = path / speed
width = 1 / (2 * np.pi * lifetime)
width_ev = const.hbar / lifetime / const.e


def summed_mean_path(free_paths, step):
    """Mean distance to first loss, by summing over small steps."""
    survive_step = np.prod([1 - step / p for p in free_paths])
    shortest = 1 / sum(1 / p for p in free_paths)
    n = np.arange(int(45 * shortest / step))
    chance = survive_step**n * (1 - survive_step)
    return np.sum(chance * (n + 0.5) * step)


# Mean free path from step-by-step collision chances
path_sum = summed_mean_path([path], 1e-4 * path)
assert abs(path_sum / (speed * lifetime) - 1) < 1e-3

# Spectrum of a real damped cosine whose energy decays as exp(-t/lifetime)
dt = 0.05e-12
time = np.arange(0, 40 * lifetime, dt)
signal = np.exp(-time / (2 * lifetime)) * np.cos(2 * np.pi * frequency * time)
signal[0] *= 0.5          # trapezoid end weight


def power(f):
    return abs(np.sum(signal * np.exp(-2j * np.pi * f * time)))**2


half_power = 0.5 * power(frequency)
upper = brentq(lambda f: power(f) - half_power,
               frequency, frequency + 3 * width, xtol=1e3)
lower = brentq(lambda f: power(f) - half_power,
               frequency - 3 * width, frequency, xtol=1e3)
width_numeric = upper - lower
assert abs(width_numeric / width - 1) < 2e-3

# One mode coupled to a dense band of modes; golden-rule rate set to 1
levels = np.linspace(-40, 40, 1601)
spacing = levels[1] - levels[0]
coupling = np.sqrt(spacing / (2 * np.pi))
hamiltonian = np.diag(np.concatenate(([0.0], levels)))
hamiltonian[0, 1:] = coupling
hamiltonian[1:, 0] = coupling
energies, vectors = np.linalg.eigh(hamiltonian)
weights = vectors[0]**2


def population(t):
    return abs(np.sum(weights * np.exp(-1j * energies * t)))**2


decay_rate = np.log(population(1.0) / population(3.0)) / 2
density = weights / np.gradient(energies)
right = (energies > 0) & (energies < 5)
half_width = np.interp(-0.5 * density.max(), -density[right], energies[right])
band_width = 2 * half_width
# finite band and level spacing leave errors of order one percent
assert abs(decay_rate - 1) < 0.03
assert abs(band_width / decay_rate - 1) < 0.03

# Same width by the atomic-unit road
bohr = const.physical_constants["Bohr radius"][0]
speed_unit = const.physical_constants["atomic unit of velocity"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
speed_au, path_au = speed / speed_unit, path / bohr
width_au = speed_au / path_au
assert abs(width_au * hartree_ev / width_ev - 1) < 1e-6

# Anisotropy: sound speeds from the Christoffel matrix of a cubic crystal
c11, c12, c44, mass_density = 166e9, 64e9, 80e9, 2330.0
cosines, gauss_weights = np.polynomial.legendre.leggauss(80)
angles = np.arange(160) * 2 * np.pi / 160
cos_grid, angle_grid = np.meshgrid(cosines, angles, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
normals = np.stack([sin_grid * np.cos(angle_grid),
                    sin_grid * np.sin(angle_grid), cos_grid], axis=-1)
christoffel = (c12 + c44) * normals[..., :, None] * normals[..., None, :]
for i in range(3):
    christoffel[..., i, i] = c44 + (c11 - c44) * normals[..., i]**2
sound = np.sqrt(np.linalg.eigvalsh(christoffel) / mass_density)
slowest = np.sqrt((c11 - c12) / (2 * mass_density))              # along [110]
fastest = np.sqrt((c11 + 2 * c12 + 4 * c44) / (3 * mass_density))  # along [111]
assert abs(sound.min() / slowest - 1) < 5e-3
assert abs(sound.max() / fastest - 1) < 5e-3
assert slowest < speed < fastest
inverse_cube = np.sum(gauss_weights * np.mean(sound**-3, axis=(1, 2))) / 2
debye_speed = inverse_cube**(-1 / 3)

# Dispersion: group speed on a sine-shaped branch
edge_frequency = 4.5e12   # rough transverse zone-edge value
group_speed = speed * np.sqrt(1 - (frequency / edge_frequency)**2)
cell = speed / (np.pi * edge_frequency)


def branch(q):
    return 2 * np.pi * edge_frequency * np.sin(q * cell / 2)


q0 = brentq(lambda q: branch(q) - 2 * np.pi * frequency, 0, np.pi / cell)
dq = 1e-4 * q0
slope = (branch(q0 + dq) - branch(q0 - dq)) / (2 * dq)
assert abs(slope / group_speed - 1) < 1e-6

# Surfaces, modelled as a constant chance of loss per length: inverse paths add
film = 100e-9
film_path = 1 / (1 / path + 1 / film)
assert abs(summed_mean_path([path, film], 1e-4 * film) / film_path - 1) < 1e-3
film_width = speed / (2 * np.pi * film_path)

# Temperature: relaxation by absorbing a thermal partner phonon
partner = 5e12            # Hz, rough


def occupation(f, temperature):
    return 1 / np.expm1(const.h * f / (const.k * temperature))


def relaxation(temperature):
    """Slope of net loss with respect to the occupation of the mode."""
    n_partner = occupation(partner, temperature)
    n_sum = occupation(partner + frequency, temperature)
    n_mode = occupation(frequency, temperature)

    def net_loss(n):
        return n * n_partner * (n_sum + 1) - (n + 1) * (n_partner + 1) * n_sum

    assert abs(net_loss(n_mode)) < 1e-10      # equilibrium is stationary
    measured = (net_loss(n_mode + 0.1) - net_loss(n_mode)) / 0.1
    assert abs(measured - (n_partner - n_sum)) < 1e-10
    return measured


hot_ratio = relaxation(400.0) / relaxation(300.0)
assert abs(hot_ratio / (400 / 300) - 1) < 0.05   # near-linear in temperature

# Uneven strain, constant along each phonon's path: Gaussian spread of
# frequencies, each line with the same loss
gruneisen, strain_spread = 1.0, 1e-3     # spread is a full width, rough
spread = gruneisen * frequency * strain_spread
sigma = spread / np.sqrt(8 * np.log(2)) / 1e9
gamma = width / 2 / 1e9
shifts = np.linspace(-7 * sigma, 7 * sigma, 2001)
shares = np.exp(-shifts**2 / (2 * sigma**2))
shares /= shares.sum()


def ensemble(f):
    return np.sum(shares * gamma / np.pi / ((f - shifts)**2 + gamma**2))


strained = 2 * brentq(lambda f: ensemble(f) - ensemble(0) / 2, 0, 10)
voigt = 2 * brentq(lambda f: voigt_profile(f, sigma, gamma)
                   - voigt_profile(0, sigma, gamma) / 2, 0, 10)
assert abs(strained / voigt - 1) < 1e-4
assert strained > width / 1e9

wavelength = speed / frequency
resolution_ev = 1e-3      # rough spectrometer resolution


def width_at(v):
    return v / (2 * np.pi * path) / 1e9


print(f"Mean free path: {path*1e9:.0f} nm")
print(f"Group speed: {speed:.0f} m/s")
print(f"Phonon frequency (rough): {frequency/1e12:.1f} THz")
print(f"Energy lifetime: {lifetime*1e12:.2f} ps")
print(f"Amplitude lifetime: {2*lifetime*1e12:.1f} ps")
print(f"Angular full width 1/tau: {1e-9/lifetime:.2f} rad/ns")
print(f"Full linewidth, formula: {width/1e9:.4f} GHz")
print(f"Full linewidth, damped cosine: {width_numeric/1e9:.4f} GHz")
print(f"Full linewidth in energy: {width_ev*1e6:.3f} micro-eV")
print(f"Width if tau misread as amplitude lifetime: {2*width/1e9:.3f} GHz")
print(f"Summed mean path: {path_sum*1e9:.2f} nm")
print(f"Speed: {speed_au:.4e} atomic units")
print(f"Path: {path_au:.1f} bohr")
print(f"Width: {width_au:.4e} hartree")
print(f"Coupled modes, decay rate / golden rule: {decay_rate:.4f} (ratio)")
print(f"Coupled modes, full width / decay rate: {band_width/decay_rate:.4f} (ratio)")
print(f"Wavelength v/f: {wavelength*1e9:.2f} nm")
print(f"Wavelengths in one free path: {path/wavelength:.0f} (number)")
print(f"Quality factor f/width: {frequency/width:.0f} (number)")
print(f"Elastic constants C11, C12, C44 (rough): {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Mass density (rough): {mass_density:.0f} kg/m3")
print(f"Slowest sound, [110] transverse: {slowest:.0f} m/s")
print(f"Fastest sound, [111] longitudinal: {fastest:.0f} m/s")
print(f"Debye-average sound speed: {debye_speed:.0f} m/s")
print(f"Width at slowest speed, same path: {width_at(slowest):.2f} GHz")
print(f"Width at fastest speed, same path: {width_at(fastest):.2f} GHz")
print(f"Width at Debye speed, same path: {width_at(debye_speed):.2f} GHz")
print(f"Zone-edge frequency (rough): {edge_frequency/1e12:.1f} THz")
print(f"Group speed with dispersion: {group_speed:.0f} m/s")
print(f"Width with dispersion, same path: {width_at(group_speed):.2f} GHz")
print(f"Film thickness: {film*1e9:.0f} nm")
print(f"Combined path in film: {film_path*1e9:.1f} nm")
print(f"Combined loss rate over two pi, film model: {film_width/1e9:.1f} GHz")
print(f"Partner phonon frequency (rough): {partner/1e12:.1f} THz")
print(f"Loss rate at 400 K / at 300 K: {hot_ratio:.3f} (ratio)")
print(f"Width at 400 K if 300 K path is as given: {width*hot_ratio/1e9:.2f} GHz")
print(f"Gruneisen parameter (rough): {gruneisen:.1f} (number)")
print(f"Volume-strain spread, full width: {strain_spread:.4f} (fraction)")
print(f"Frequency spread from strain: {spread/1e9:.2f} GHz")
print(f"Observed width with strain spread: {strained:.2f} GHz")
print(f"Lifetime wrongly read from that width: {1e3/(2*np.pi*strained):.1f} ps")
print(f"Spectrometer resolution (rough): {resolution_ev*1e3:.0f} meV")
print(f"Resolution / linewidth: {resolution_ev/width_ev:.0f} (ratio)")
print("checks complete")
```

Running it gives:

```
Mean free path: 1000 nm
Group speed: 6400 m/s
Phonon frequency (rough): 1.5 THz
Energy lifetime: 156.25 ps
Amplitude lifetime: 312.5 ps
Angular full width 1/tau: 6.40 rad/ns
Full linewidth, formula: 1.0186 GHz
Full linewidth, damped cosine: 1.0186 GHz
Full linewidth in energy: 4.213 micro-eV
Width if tau misread as amplitude lifetime: 2.037 GHz
Summed mean path: 999.95 nm
Speed: 2.9255e-03 atomic units
Path: 18897.3 bohr
Width: 1.5481e-07 hartree
Coupled modes, decay rate / golden rule: 1.0081 (ratio)
Coupled modes, full width / decay rate: 1.0029 (ratio)
Wavelength v/f: 4.27 nm
Wavelengths in one free path: 234 (number)
Quality factor f/width: 1473 (number)
Elastic constants C11, C12, C44 (rough): 166, 64, 80 GPa
Mass density (rough): 2330 kg/m3
Slowest sound, [110] transverse: 4679 m/s
Fastest sound, [111] longitudinal: 9372 m/s
Debye-average sound speed: 5900 m/s
Width at slowest speed, same path: 0.74 GHz
Width at fastest speed, same path: 1.49 GHz
Width at Debye speed, same path: 0.94 GHz
Zone-edge frequency (rough): 4.5 THz
Group speed with dispersion: 6034 m/s
Width with dispersion, same path: 0.96 GHz
Film thickness: 100 nm
Combined path in film: 90.9 nm
Combined loss rate over two pi, film model: 11.2 GHz
Partner phonon frequency (rough): 5.0 THz
Loss rate at 400 K / at 300 K: 1.374 (ratio)
Width at 400 K if 300 K path is as given: 1.40 GHz
Gruneisen parameter (rough): 1.0 (number)
Volume-strain spread, full width: 0.0010 (fraction)
Frequency spread from strain: 1.50 GHz
Observed width with strain spread: 2.12 GHz
Lifetime wrongly read from that width: 75.2 ps
Spectrometer resolution (rough): 1 meV
Resolution / linewidth: 237 (ratio)
checks complete
```
